# Material bound on extinction, absorption and scattering

**Claim.** A particle of volume $V$ and susceptibility $\chi$ in vacuum, lit by a plane wave of wavenumber $k=\omega/c$, obeys, whatever its shape,

$$\frac{\sigma_{\rm ext}}{V},\ \frac{\sigma_{\rm abs}}{V}\le \frac{k|\chi|^2}{\operatorname{Im}\chi},\qquad \frac{\sigma_{\rm sca}}{V}\le \frac{k|\chi|^2}{4\operatorname{Im}\chi}.$$

For a Drude metal the first bound is $\omega_p^2/(\gamma c)$, independent of frequency.

## Conventions

- SI units, time factor $e^{-i\omega t}$, time-averaged powers.
- The particle is bounded, nonmagnetic, homogeneous and isotropic, with local linear response $\mathbf P=\varepsilon_0\chi\mathbf E$ and $\operatorname{Im}\chi>0$.
- Incident field $\mathbf E_{\rm inc}=E_0\mathbf e(\mathbf r)$, with $|\mathbf e|=1$ everywhere; intensity $I=\varepsilon_0c|E_0|^2/2$.
- Scaled polarisation $\mathbf p=\mathbf P/(\varepsilon_0E_0)$, so the scaled total field inside is $\mathbf p/\chi$.
- $\langle\mathbf a,\mathbf b\rangle=\int_V\mathbf a^*\!\cdot\mathbf b\,dV$ and $\|\mathbf a\|^2=\langle\mathbf a,\mathbf a\rangle$. Hence $\|\mathbf e\|^2=V$.
- Loss parameter $\zeta=-\operatorname{Im}(1/\chi)=\operatorname{Im}\chi/|\chi|^2>0$.

In these terms the bounds read $kV/\zeta$ and $kV/(4\zeta)$.

**Absorption.** The current density is $\mathbf J=-i\omega\mathbf P$. The field does work on it at the rate

$$P_{\rm abs}=\tfrac12\operatorname{Re}\int_V\mathbf J^*\!\cdot\mathbf E\,dV=\tfrac{\omega}{2}\operatorname{Im}\int_V\mathbf E^*\!\cdot\mathbf P\,dV .$$

Insert $\mathbf E=\mathbf P/(\varepsilon_0\chi)$ and divide by $I$:

$$\sigma_{\rm abs}=k\zeta\|\mathbf p\|^2. \tag{1}$$

## Route A: power balance

**Step 1: extinction is linear in $\mathbf p$.** Split $\mathbf E=\mathbf E_{\rm inc}+\mathbf E_s$, where $\mathbf E_s$ is the outgoing field radiated by $\mathbf J$ in vacuum. Poynting's theorem for $\mathbf E_s$ gives

$$\tfrac12\operatorname{Re}\int_V\mathbf J^*\!\cdot\mathbf E_s\,dV=-P_{\rm sca},\qquad P_{\rm sca}\ge0 .$$

Subtract this from $P_{\rm abs}$:

$$P_{\rm ext}=P_{\rm abs}+P_{\rm sca}=\tfrac12\operatorname{Re}\int_V\mathbf J^*\!\cdot\mathbf E_{\rm inc}\,dV .$$

Division by $I$ yields

$$\sigma_{\rm ext}=k\operatorname{Im}\langle\mathbf e,\mathbf p\rangle. \tag{2}$$

**Step 2: Cauchy–Schwarz.** Put $X=\|\mathbf p\|^2$. From (2),

$$\sigma_{\rm ext}\le k\sqrt{VX}. \tag{3}$$

**Step 3: passivity limits $X$.** Since $\sigma_{\rm abs}\le\sigma_{\rm ext}$, (1) and (3) give $\zeta X\le\sqrt{VX}$, so $\sqrt X\le\sqrt V/\zeta$. Back in (3):

$$\sigma_{\rm abs}\le\sigma_{\rm ext}\le\frac{kV}{\zeta}.$$

**Step 4: scattering.** Subtract (1) from (3) and complete the square:

$$\sigma_{\rm sca}\le k\left(\sqrt{VX}-\zeta X\right)=k\left[\frac{V}{4\zeta}-\zeta\left(\sqrt X-\frac{\sqrt V}{2\zeta}\right)^2\right]\le\frac{kV}{4\zeta}.\qquad\blacksquare$$

## Route B: operator inequalities for the integral equation

Here extinction is defined as the sum of absorbed and far-field scattered power. Equation (2) is not used.

**Step 1: integral equation.** With $R=|\mathbf r-\mathbf r'|$, the polarisation radiates the scaled field

$$G\mathbf p=(k^2+\nabla\nabla\cdot)\int_V\frac{e^{ikR}}{4\pi R}\,\mathbf p(\mathbf r')\,dV'.$$

Total field equals incident plus radiated field:

$$M\mathbf p=\mathbf e,\qquad M=\frac1\chi-G. \tag{4}$$

The kernel of $G$ is a symmetric dyadic, unchanged when $\mathbf r$ and $\mathbf r'$ are exchanged. Its real and imaginary parts therefore define Hermitian operators $G'$ and $S$, with $G=G'+iS$. Then

$$M=H-iD,\qquad H=\operatorname{Re}\frac1\chi-G',\qquad D=\zeta+S .$$

**Step 2: $S$ is positive and measures scattering.** Start from

$$\frac{\sin kR}{4\pi R}=\frac{k}{16\pi^2}\int d\Omega\,e^{ik\mathbf n\cdot(\mathbf r-\mathbf r')} .$$

Applying $k^2+\nabla\nabla$ multiplies the integrand by $k^2(1-\mathbf n\mathbf n)$. With $\tilde{\mathbf p}_\perp(\mathbf n)$ the part of $\int_Ve^{-ik\mathbf n\cdot\mathbf r}\mathbf p\,dV$ normal to $\mathbf n$,

$$\langle\mathbf p,S\mathbf p\rangle=\frac{k^3}{16\pi^2}\int d\Omega\,|\tilde{\mathbf p}_\perp|^2\ge0 .$$

The scaled far field is $k^2e^{ikr}\tilde{\mathbf p}_\perp/(4\pi r)$. Integrating its squared modulus over a large sphere gives

$$\sigma_{\rm sca}=\frac{k^4}{16\pi^2}\int d\Omega\,|\tilde{\mathbf p}_\perp|^2=k\langle\mathbf p,S\mathbf p\rangle .$$

Add (1):

$$\sigma_{\rm ext}=k\langle\mathbf p,D\mathbf p\rangle. \tag{5}$$

**Step 3: extinction.** $S\ge0$ implies $D\ge\zeta$, so $D^{-1}$ exists and $0\le D^{-1}\le1/\zeta$. The cross terms cancel in

$$M^\dagger D^{-1}M=(H+iD)D^{-1}(H-iD)=D+HD^{-1}H. \tag{6}$$

Take the expectation value in $\mathbf p$ and use (4):

$$\langle\mathbf e,D^{-1}\mathbf e\rangle=\langle\mathbf p,D\mathbf p\rangle+\langle H\mathbf p,D^{-1}H\mathbf p\rangle\ge\langle\mathbf p,D\mathbf p\rangle .$$

The left side is at most $V/\zeta$. By (5), $\sigma_{\rm ext}\le kV/\zeta$. Since $\sigma_{\rm sca}\ge0$, $\sigma_{\rm abs}$ obeys the same bound.

**Step 4: scattering.** Because $M^\dagger-M=2iD$,

$$(M+2i\zeta)^\dagger(M+2i\zeta)=M^\dagger M-4\zeta D+4\zeta^2=M^\dagger M-4\zeta S. \tag{7}$$

The left side is non-negative, so

$$V=\|M\mathbf p\|^2\ge4\zeta\langle\mathbf p,S\mathbf p\rangle,\qquad \sigma_{\rm sca}\le\frac{kV}{4\zeta}.\qquad\blacksquare$$

## Drude metal

With $\chi=-\omega_p^2/(\omega^2+i\gamma\omega)$,

$$\frac1\chi=-\frac{\omega^2+i\gamma\omega}{\omega_p^2},\qquad \zeta=\frac{\gamma\omega}{\omega_p^2},\qquad \frac k\zeta=\frac{\omega_p^2}{\gamma c}.$$

The factor $\omega$ in $k$ cancels that in $\zeta$. The scattering bound is $\omega_p^2/(4\gamma c)$.

## Attainment

**Absorption.** Let an ellipsoid shrink at fixed shape, $\omega$ and $\chi$, with $\mathbf e$ along a principal axis of depolarisation factor $L$. In the quasistatic limit the inner field is uniform and $\mathbf p/\chi=\mathbf e-L\mathbf p$, so

$$\mathbf p=\frac{\mathbf e}{1/\chi+L}.$$

Choose $L=-\operatorname{Re}(1/\chi)$, which an ellipsoid can realise if this value lies between 0 and 1. Then $\mathbf p=i\mathbf e/\zeta$, and (1) gives $\sigma_{\rm abs}=kV/\zeta$. For the Drude metal the condition is $L=\omega^2/\omega_p^2$ with $0<\omega<\omega_p$.

**Scattering, in a one-mode model.** Keep $\mathbf p$ uniform and replace the kernel of $S$ by its value at $R=0$, which is $k^3/(6\pi)$ times the unit dyadic. Then $S\mathbf p=s\mathbf p$ with $s=k^3V/(6\pi)$. At the same resonant $L$, $\mathbf p=i\mathbf e/(\zeta+s)$ and

$$\sigma_{\rm abs}=\frac{kV\zeta}{(\zeta+s)^2},\qquad \sigma_{\rm sca}=\frac{kVs}{(\zeta+s)^2}.$$

As $s\to0$ absorption reaches its bound. At $s=\zeta$ scattering reaches $kV/(4\zeta)$, and absorption has the same value.

## Numbers for an assumed Drude metal

Assumed Drude parameters: $\hbar\omega_p$ = 9 eV and $\hbar\gamma$ = 0.1 eV. Photon energy: 3 eV. Particle volume: 1000 nm³.

| Quantity | Value |
|---|---|
| $\zeta$ | 0.00370 |
| resonant $L$ | 0.111 |
| bound on $\sigma_{\rm ext}/V$ and $\sigma_{\rm abs}/V$ | 4.10 nm⁻¹ |
| bound on $\sigma_{\rm sca}/V$ | 1.03 nm⁻¹ |
| bound on $\sigma_{\rm abs}$ | 4100 nm² |
| $s/\zeta$ | 0.0503 |
| $\sigma_{\rm abs}$ in the one-mode model | 3720 nm² |

The last entry lies below the bound by the factor $(1+s/\zeta)^{-2}$.

## What each route assumes

**Both routes:** the stated conventions, a steady state, and a square-integrable solution $\mathbf p$. Neither restricts the size or shape of the bounded particle.

**Route A:**
- Poynting's theorem for the radiated field, with outward net flux.
- Cauchy–Schwarz. The explicit form of the radiated field is not needed.

**Route B:**
- The outgoing vacuum Green function and the symmetry of its kernel.
- Boundedness of $G$ on square-integrable fields in $V$, so that the operator products are defined.
- Far-field flux as the definition of scattered power. Positivity of $S$ then follows from the angular integral.

**Additional premises outside the two proofs:** the Drude form gives the frequency-independent value; the quasistatic limit gives attainment of the absorption bound; the one-mode model gives attainment of the scattering bound.